# High-density correlation energy of the strictly one-dimensional Coulomb gas

A correlation functional for electrons on a line with repulsion $1/r$ has to be given a form at high density. In three dimensions that form contains $\ln r_s$, comes from summing direct ring diagrams, and receives the second-order exchange term as a separate constant. The decision in one dimension is whether to copy that scheme or to keep direct and exchange terms together at second order and fix a constant. In the strictly one-dimensional limit each of the two terms diverges, their sum is finite, and the constant is $-\pi^2/360$ hartree per electron.

## Setting

Hartree atomic units are used. $N$ electrons move on a ring of radius $R$ and length $L=2\pi R$, with $n=N/L$ and $r_s=1/(2n)=\pi R/N$.

- (A1) The repulsion is $1/\sqrt{r^2+b^2}$, with $r=2R\sin(\theta/2)$ the chord for angular separation $\theta$, and $b\to0$ is taken before $r_s\to0$.
- (A2) The electrons are spinless fermions (Lemma 1 gives the reason). The orbitals $e^{im\theta}$ have integer $m$ for odd $N$ and half-odd-integer $m$ for even $N$, so the free ground state $\Phi$ fills $|m|\le (N-1)/2$ and is nondegenerate. The Fermi momentum is $k_F=N/2R=\pi n=\pi/(2r_s)$.
- (A3) The correlation energy per electron is $\varepsilon_c=(E-\langle\Phi|H|\Phi\rangle)/N$. Translation invariance makes the Fock operator of $\Phi$ diagonal in plane waves, so $\Phi$ is a Hartree-Fock solution; symmetry-broken solutions are not the reference. A uniform background adds the same constant to both energies and cancels.

**Theorem.** Under (A1) to (A3),
$$\lim_{N\to\infty}\lim_{r_s\to0}\varepsilon_c=-\frac{\zeta(4)}{4\pi^2}=-\frac{\pi^2}{360}\ \text{hartree}.$$

## Lemma 1: contact

*For two electrons of opposite spin the wave function at contact vanishes as $1/\ln(1/b)$, and the relative-motion energy of the singlet lies below that of the triplet by $2\psi_D'(0)^2/[\ln(1/b)+\text{const}]$ at leading order, with $\psi_D$ the normalized solution that vanishes at contact.*

With $x=x_1-x_2$ and $X=(x_1+x_2)/2$ the kinetic energy is $-\tfrac14\partial_X^2-\partial_x^2$, so the relative motion obeys $-\psi''+V\psi=E\psi$ on $0<x<L$. The singlet is even, $\psi'(0)=0$. For $b\ll x\ll 1,R$, integration gives
$$\psi'(x)\approx\psi(0)\int_0^x\frac{dx'}{\sqrt{x'^2+b^2}}=\psi(0)\,\mathrm{arsinh}\frac xb\approx\psi(0)\ln\frac{2x}{b}.$$
Replacing $\psi(x')$ by $\psi(0)$ drops $\int[\psi(x')-\psi(0)]dx'/x'\sim x\psi'$, a relative error of order $x$. For $x\gg b$ the two solutions with $V=1/x$ start as $u_1=x$ and $u_2=1+x\ln x$. Matching $\psi=\psi(0)[u_2+\Lambda u_1]$, whose slope is $\psi(0)[\ln x+1+\Lambda]$, gives $\Lambda=\ln(2/b)-1$. The term $\Lambda u_1$ dominates over the ring only when $R\Lambda\gg1$. As $\Lambda\to\infty$ at fixed $R$, $\psi\to\psi_D$ and $\psi(0)\approx\psi_D'(0)/\Lambda$. Multiplying the equation for $\psi$ by $\psi_D$, that for $\psi_D$ by $\psi$, subtracting and integrating,
$$(E-E_D)\int\psi\psi_D\,dx=\big[\psi\psi_D'-\psi_D\psi'\big]_0^L=-2\psi(0)\psi_D'(0),$$
because $\psi_D\psi'\sim x\ln x\to0$, $\psi(L)=\psi(0)$ and $\psi_D'(L)=-\psi_D'(0)$. With the overlap near 1, $E_D-E\approx2\psi_D'(0)^2/\Lambda$. The triplet has the relative function $\psi_D$ on $0<x<L$. These are energies of the relative motion. Carrying one electron round the ring sends $X\to X+L/2$ and $x\to x+L$; the singlet function is periodic under this shift and the odd continuation of $\psi_D$ changes sign. With the centre-of-mass factor $e^{iKX}$, integer orbitals give $K=0$ for the singlet and $K=\pm1/R$ for the triplet, and half-odd-integer orbitals give the reverse; the state with $K=\pm1/R$ carries the extra energy $K^2/4=1/4R^2$. The singlet ground state with integer orbitals thus tends to $E_D$, the energy of two spinless fermions with half-odd-integer orbitals. ∎

The argument is local in the pair distance and applies to each pair among $N$ electrons. At $b=0$ the wave function vanishes at all contacts, as it does for spinless fermions, and (A2) adopts that problem as the definition of the gas.

## Lemma 2: the interaction in momentum space

*(a) On a line $v(q)=2K_0(|q|b)\to-2[\ln(|q|/k_F)+\ell]$, with $\ell=\ln(k_Fb\,e^{\gamma}/2)$. (b) On the ring at $b=0$, $v_0-v_m=4O_{|m|}$, with $O_m=\sum_{k=1}^m\frac1{2k-1}=\tfrac12\ln(4e^\gamma m)+\frac1{48m^2}+\dots$*

(a) Put $x=b\sinh s$ in $v(q)=2\int_0^\infty\cos(qx)\,dx/\sqrt{x^2+b^2}$. This gives $2\int_0^\infty\cos(qb\sinh s)\,ds$, the integral representation of $2K_0(|q|b)$. The small-argument series is $K_0(y)=-\lambda(1+y^2/4)+y^2/4+\dots$ with $\lambda=\ln(ye^\gamma/2)$, $\gamma$ being Euler's constant.

(b) Here $v_m=\int_0^{2\pi}R\,d\theta\cos(m\theta)V$, so $v_0-v_m=\int_0^{2\pi}d\theta\,(1-\cos m\theta)/[2\sin(\theta/2)]$, whose integrand is bounded, so $b\to0$ may be taken inside. The identity $2\sin\frac\theta2\sin\frac{(2k-1)\theta}2=\cos(k-1)\theta-\cos k\theta$ telescopes over $k=1,\dots,m$ to $1-\cos m\theta$. The integrand is therefore $\sum_k\sin\frac{(2k-1)\theta}{2}$, and each term integrates to $4/(2k-1)$. In harmonic numbers $O_m=H_{2m}-\tfrac12H_m$. Inserting $H_m=\ln m+\gamma+\frac1{2m}-\frac1{12m^2}+\dots$, the $1/m$ terms cancel ($\frac1{4m}-\frac1{4m}$) and the next give $-\frac1{48m^2}+\frac1{24m^2}$. ∎

Both forms give $v(q)-v(p)\to2\ln|p/q|$. The divergent part $-2\ell$ is independent of $q$; it is a contact interaction.

## Lemma 3: the second-order term

*At fixed $N$, $\varepsilon_c\to E_2/N$ as $r_s\to0$, with*
$$E_2=-\frac1{4L^2}\sum_{k_1,k_2,q}\frac{[v(q)-v(p)]^2}{qp},\qquad p=q+k_1-k_2,$$
*summed over $k_1,k_2$ occupied and $a=k_1+q$, $a'=k_2-q$ empty.*

In angular variables $H=R^{-2}(T+RU)$ with $T,U$ independent of $R$, so $E=E_0R^{-2}+E_1R^{-1}+E_2+E_3R+\dots$, and order $j$ scales as $r_s^{\,j-2}$. The series converges for small $R$ at fixed $N$. For $\psi(0)=0$, integration by parts and the Schwarz inequality give $\int\psi^2/x^2\le2\int|\psi\psi'|/x\le2(\int\psi^2/x^2)^{1/2}(\int\psi'^2)^{1/2}$, which is Hardy's inequality $\int\psi^2/x^2\le4\int\psi'^2$. Hence $\|U\psi\|\le C\|T^{1/2}\psi\|$ on antisymmetric states, $U(T-z)^{-1}$ is bounded, and the resolvent series around the nondegenerate level converges for small $R$.

Orders zero and one make up $\langle\Phi|H|\Phi\rangle$. At second order a single excitation changes the total momentum and has zero matrix element. The double excitations $k_1k_2\to aa'$ have the element
$$\langle aa'|k_1k_2\rangle-\langle aa'|k_2k_1\rangle=\frac{v(a-k_1)-v(a-k_2)}L=\frac{v(q)-v(p)}{L}$$
and the excitation energy
$$\tfrac12\big[(k_1+q)^2+(k_2-q)^2-k_1^2-k_2^2\big]=q^2+q(k_1-k_2)=qp>0.$$
An unrestricted sum counts each excitation four times (two orders of the holes, two of the particles), which gives the factor $\tfrac14$. ∎

Interchanging $k_1$ and $k_2$ at fixed $a$ swaps $q$ and $p$, so the $v(q)^2$ and $v(p)^2$ terms of the square are equal. Their sum is the direct term and the cross term is the exchange term. For large $L$, $\sum\to(L/2\pi)^3\int$. Measuring momenta in $k_F$ leaves a factor $k_F^3/k_F^2$, and the prefactor per electron is $Lk_F/[4N(2\pi)^3]=1/32\pi^2$ since $Lk_F/N=\pi$. With $\int d\mu=\int dk_1dk_2dq/(qp)$ over the allowed region,
$$\varepsilon_d=-\frac1{16\pi^2}\int d\mu\,v(q)^2,\qquad\varepsilon_x=+\frac1{16\pi^2}\int d\mu\,v(q)v(p),$$
$$\varepsilon_2=\varepsilon_d+\varepsilon_x\ \xrightarrow{b\to0}\ -\frac{I}{8\pi^2},\qquad I=\int d\mu\,\ln^2\frac pq .$$

## Lemma 4: the Pauli weight

*For $f$ even under $(p,q)\to(-p,-q)$ and symmetric in $p,q$,*
$$\int d\mu\,f=4\int_{p>q>0}\frac{dp\,dq}{pq}\,W f,\qquad W=\min(2-|p-q|,\;p+q-2)_+,$$
*where the subscript $+$ replaces negative values by zero. On the ring, with integers $p,q$,*
$$\varepsilon_2(N)=-\frac4{\pi^2N}\sum_{p>q\ge1}W_N\frac{(O_p-O_q)^2}{pq},\quad W_N=\min(N-p+q,\;p+q-N)_+ .$$

Since $qp>0$, reversing all momenta maps negative pairs on positive ones (factor 2), and the symmetry in $p,q$ gives a second factor 2. Let $c=(k_1+k_2)/2$. Then $k_{1,2}=c\pm(p-q)/2$, $a=c+(p+q)/2$, $a'=c-(p+q)/2$, and at fixed $q$ the Jacobian of $(k_1,k_2)\to(c,p)$ has modulus $|-\tfrac12-\tfrac12|=1$. Occupied holes require $|c|<1-|p-q|/2$. For $q>0$, $a>k_1>-1$, so an empty $a$ means $a>1$; likewise $a'<-1$. Together these read $|c|<(p+q)/2-1$. The allowed length in $c$ is twice the smaller bound, which is $W$.

On the ring $c$ moves in unit steps. With $d=p-q$ the bounds are $|c|\le(N-1-d)/2$, holding $N-d$ points, and $|c|\le(p+q-N-1)/2$, holding $p+q-N$ points; they differ by the integer $p-N$ and so lie on the same lattice. The prefactor is $\tfrac14\cdot4^2R^2/L^2=1/\pi^2$, times the symmetry factor 4. ∎

## Lemma 5: the radial integral

*With $q=tp$, $0<t<1$: $\int W\,dp/p=-2\ln(1-t^2)$.*

The measure is $dp\,dq/(pq)=(dp/p)(dt/t)$. For $p>q$ the two entries of $W$ are equal at $p=2$, so $W=(1+t)p-2$ on $\frac2{1+t}<p<2$ and $W=2-(1-t)p$ on $2<p<\frac2{1-t}$. The first piece gives $(1+t)\big(2-\frac2{1+t}\big)-2\ln(1+t)=2t-2\ln(1+t)$. The second gives $-2\ln(1-t)-(1-t)\big(\frac2{1-t}-2\big)=-2\ln(1-t)-2t$. ∎

## Proof of the theorem

By Lemma 3 the inner limit is $\varepsilon_2(N)$. Put $p=Nx/2$, $q=Ny/2$, so that $x,y$ are momenta in units of $k_F$. Then $W_N=\frac N2W(x,y)$, the lattice cell $(2/N)^2$ matches the factor in $1/pq=(2/N)^2/xy$, and $(O_p-O_q)^2\to\tfrac14\ln^2(x/y)$. The sum is a Riemann sum:
$$\varepsilon_2(N)\to-\frac4{\pi^2N}\cdot\frac N2\cdot\frac14\cdot\frac I4=-\frac I{8\pi^2}.$$
The ends of the domain do no harm. A minimum is at most the mean of its entries, so $W\le y$, and $W>0$ needs $|x-2|<y$; the strip $y<\delta$ thus contributes $O(\delta^2\ln^2\delta)$. At large $y$, $x-y<2$ and the integrand falls as $y^{-4}$. Both estimates hold for the sum uniformly in $N$, because $O_p-O_q\le\tfrac12\ln\frac{2p-1}{2q-1}$.

The function $\ln^2(p/q)=\ln^2t$ does not depend on $p$ at fixed $t$, so Lemmas 4 and 5 give
$$I=-8\int_0^1\frac{dt}t\ln^2t\,\ln(1-t^2).$$
Expand $-\ln(1-t^2)=\sum_{m\ge1}t^{2m}/m$; all terms are positive, so sum and integral commute. With $t=e^{-s}$, $\int_0^1t^{\alpha-1}\ln^2t\,dt=\int_0^\infty s^2e^{-\alpha s}ds=2/\alpha^3$. Hence
$$I=8\sum_m\frac1m\cdot\frac2{(2m)^3}=2\zeta(4)=\frac{\pi^4}{45},\qquad\varepsilon_2=-\frac{\pi^4}{45\cdot8\pi^2}=-\frac{\pi^2}{360}.\ ∎$$

Numerically $I=2.1646465$ and $\varepsilon_2=-0.02741557$ hartree $=-0.74602$ eV.

## Proposition: the two terms separately

*As $\beta=k_Fb\to0$, up to $O(\beta)$,*
$$\varepsilon_d=-\frac{A_0\ell^2+2A_1\ell+A_2}{4\pi^2},\qquad\varepsilon_x=+\frac{A_0\ell^2+2A_1\ell+B_2}{4\pi^2},$$
*where $A_0,A_1,A_2,B_2$ are the $d\mu$ integrals of $1$, $\ln|q|$, $\ln^2|q|$, $\ln|q|\ln|p|$, and $A_0=4\zeta(2)$, $A_1=4\zeta(2)(\ln2-1)+8\zeta(3)$, $A_2-B_2=\zeta(4)$.*

The forms follow from inserting Lemma 2(a), with $\int d\mu\ln|p|=\int d\mu\ln|q|$. The logarithmic form fails at $q\gtrsim1/\beta$. There $d\mu\approx4\,dq/q^2$ for each sign of $q$, and with $y=q\beta$ the error is bounded by a constant times $\beta\int dy\,|K_0^2-\lambda^2|/y^2$, which converges at both ends.

Since $-\int_0^1\ln(1-t^2)\,dt/t=\sum1/(2m^2)=\zeta(2)/2$, Lemma 5 gives $A_0=4\cdot2\cdot\zeta(2)/2$. Expanding the square in $I$ gives $I=2A_2-2B_2$.

For $A_1$, symmetrize $\ln q\to\tfrac12\ln pq=\ln2+\ln u+\tfrac12\ln t$ with $u=p/2$. The $\ln2$ term gives $4\zeta(2)\ln2$. The $\ln t$ term, using $\int_0^1t^{2m-1}\ln t\,dt=-1/4m^2$, gives $4\cdot\tfrac12\cdot2\sum\frac1m\big(-\frac1{4m^2}\big)=-\zeta(3)$. For the $\ln u$ term use the primitives $u\ln u-u$ of $\ln u$ and $\tfrac12\ln^2u$ of $\ln u/u$:
$$\int_{1/(1+t)}^1\!\Big(1+t-\frac1u\Big)\ln u\,du=-t+\ln(1+t)+\tfrac12\ln^2(1+t),$$
$$\int_1^{1/(1-t)}\!\Big(\frac1u-1+t\Big)\ln u\,du=t+\ln(1-t)+\tfrac12\ln^2(1-t).$$
Twice their sum is $\int W\ln u\,dp/p=2\ln(1-t^2)+\ln^2(1+t)+\ln^2(1-t)$. Against $dt/t$ the first term gives $-\zeta(2)$. The other two equal $\tfrac12[\ln^2(1-t^2)+\ln^2s]$ with $s=\frac{1-t}{1+t}$. Putting $w=1-t^2$, $\int\ln^2(1-t^2)\frac{dt}t=\tfrac12\int_0^1\frac{\ln^2w}{1-w}dw=\tfrac12\sum\frac2{m^3}=\zeta(3)$. Since $|dt/t|=2ds/(1-s^2)$, $\int\ln^2s\,\frac{dt}t=2\sum_{m\,\text{odd}}\frac2{m^3}=\tfrac72\zeta(3)$. Half the sum is $\tfrac94\zeta(3)$. Collecting, $A_1=4\zeta(2)\ln2-\zeta(3)+4[-\zeta(2)+\tfrac94\zeta(3)]$. ∎

The leading terms are $\mp A_0\ell^2/4\pi^2=\mp\ell^2/6$. A sum of direct rings that starts with $\varepsilon_d$ has no limit at order $r_s^0$ as $b\to0$. The cancellation expresses the fact that a contact interaction does not act between fermions of equal spin. A pair of opposite spin has no exchange term and keeps the divergence, which signals that the spin-paired Fermi sea is not a valid starting point once $b\to0$ has been taken, in accord with Lemma 1. For a wire of fixed width taken to high density, $k_Fb\to\infty$ and the theorem does not apply. With both spins present a small $k_Fb$ is not sufficient either: for a pair the condition $R\Lambda\gg1$ of Lemma 1 reads $\ln(1/b)\gg1/r_s$, and a spin gap small against $|\varepsilon_2|$ requires the stronger $\ln(1/b)\gg1/r_s^3$.

In the combined term the $y^2\lambda$ correction to $K_0$ adds $O(\beta^2\ell\,(p^2-q^2))$ to $v(q)-v(p)$. Its cross term with $\ln(p/q)$ falls as $1/q^2$ under $d\mu$ and converges, so $\varepsilon_2(\beta)+\pi^2/360=O(\beta^2\ell)$.

## Remark: the other order of limits

The theorem takes $r_s\to0$ first. The order $N\to\infty$ first is not proved here; power counting supports the same value. At small $q>0$, $W$ is a triangle in $p$ of height $q$ and base $2q$ centred on $p=2$, with area $q^2$, so the integrand of $I$ at fixed $q$ tends to $q^2\ln^2(q/2)/2q=\frac q2\ln^2\frac q2$. A ring diagram of order $j$ carries $v(q)^j$ and a frequency range proportional to $q$. In three dimensions this gives $\int q^2dq\;q\;q^{-2j}$, which is $\int dq/q$ at $j=2$ and produces $\ln r_s$. In one dimension, once the contact part $-2\ell$ of $v(q)$ is dropped (it does not act between fermions of equal spin and cancels against the exchange diagrams), it gives $\int_0^1q|\ln q|^jdq=j!/2^{j+1}$, finite at each order, so the small-$q$ region of these diagrams puts no logarithm at order $r_s^0$. The expansion parameter at momentum $q$ is of order $r_s|\ln q|$ and is not small for $q\lesssim e^{-\text{const}/r_s}$. The factorial growth suggests, as a conjecture, that the series for the infinite gas is asymptotic.

## Remark: finite rings

For $N=2$, $d=1$ and $W_2=1$, $O_{q+1}-O_q=1/(2q+1)$. Since $(2q+1)^2-4q(q+1)=1$,
$$\sum_q\frac1{q(q+1)(2q+1)^2}=\sum_q\Big[\frac1{q(q+1)}-\frac4{(2q+1)^2}\Big]=1-4\Big(\frac{\pi^2}8-1\Big),$$
and $\varepsilon_2(2)=-\frac2{\pi^2}\big(5-\frac{\pi^2}2\big)=1-\frac{10}{\pi^2}$.

The leading finite-size term comes from $q\ll N$, where $p\approx N$ and $\sum_pW_N=1+\dots+q+\dots+1=q^2$. The summand becomes $\frac qN(O_N-O_q)^2=\frac qN\big[\tfrac14\ln^2\frac Nq-\frac{\ln(N/q)}{48q^2}+\dots\big]$. The Euler-Maclaurin formula gives sum minus integral $=-f'(0)/12$ for the part $f=\tfrac14q\ln^2N$, that is $-\frac1{48}\ln^2N$; the parts with $\ln q$ carry at most one power of $\ln N$. The second term gives $-\frac1{48}\sum_{q<N}\ln(N/q)/q\approx-\frac1{96}\ln^2N$. The total $-\frac1{32}\ln^2N$, multiplied by $-4/\pi^2N^2$, yields the leading-logarithm estimate
$$\varepsilon_2(N)+\frac{\pi^2}{360}\approx\frac{\ln^2N}{8\pi^2N^2}.$$

## Worked example

**Scale.** At $r_s=0.1$ bohr, $n=5$ bohr$^{-1}$ and $k_F=5\pi=15.708$ bohr$^{-1}$. The kinetic energy per electron is $\frac1{2k_F}\int_{-k_F}^{k_F}\frac{k^2}2dk=k_F^2/6=41.12$ hartree, and $|\varepsilon_2|$ is $0.0274/41.12\approx7\times10^{-4}$ of it.

**Finite width.** Gauss-Legendre quadrature over $(q,k_1,k_2)$ gives $A_2=16.450$ and $B_2=15.368$; the closed forms give $A_0=6.5797$ and $A_1=7.5974$. At $\beta=0.01$, $\ell=-4.7211$, so $A_0\ell^2=146.654$ and $2A_1\ell=-71.737$. The logarithmic form gives
$$\varepsilon_d=-\frac{146.654-71.737+16.450}{39.478}=-2.3144,\qquad\varepsilon_x=\frac{146.654-71.737+15.368}{39.478}=2.2870 .$$
The same quadrature with the full $v=2K_0$ gives, in hartree, with the last column from the squared difference:

| $\beta$ | $\varepsilon_d$ | $\varepsilon_x$ | $\varepsilon_2$ |
|---|---|---|---|
| $10^{-2}$ | $-2.3139$ | $2.2866$ | $-0.0273851$ |
| $10^{-3}$ | $-5.9354$ | $5.9079$ | $-0.0274151$ |
| $10^{-4}$ | $-11.3236$ | $11.2962$ | $-0.0274156$ |

The distance of $\varepsilon_2$ from $-\pi^2/360$ falls from $3\times10^{-5}$ to $5\times10^{-7}$ hartree between the first two rows, while $\beta^2|\ell|$ (with $\ell=-7.0237$ in the second) falls by a factor 67.

**Rings.** The sum of Lemma 4, cut at large $q$ and completed with the tail of its asymptotic summand $(N-d)d^2/4q^4$, gives $\varepsilon_2=-0.0132118$, $-0.0184842$, $-0.0256512$, $-0.0273692$ and $-0.0274143$ hartree for $N=2,3,10,100,800$. Solving for a constant and for the coefficients of $\ln^2N/N^2$, $\ln N/N^2$ and $1/N^2$ from $N=100,200,400,800$ gives the constant $-0.02741557$ hartree and the first coefficient $0.01266$ hartree, against $1/8\pi^2=0.01267$. At $N=800$ the distance from the limit is $1.3\times10^{-6}$ hartree, of which the leading term $0.01267\times44.7/640000=0.9\times10^{-6}$ is about two thirds.

**Full energies.** For $N=2$ the relative equation was diagonalized in 100 functions $\sin(m+\tfrac12)\theta$; for $N=3$ full configuration interaction used plane waves with $|m|\le40$. A parabola through $r_s=0.02,0.04,0.06$ bohr has intercepts $-0.013212$ and $-0.018483$ hartree and slopes $0.00230$ and $0.00386$ hartree/bohr. The $N=3$ intercept lies $1\times10^{-6}$ hartree above $\varepsilon_2(3)$. That is the size of the omitted tail: $\sum_d(3-d)d^2=6$, $\sum_{q>40}1/4q^4\approx1/(12\cdot40^3)$, and $\frac4{3\pi^2}\cdot\frac{6}{12\cdot40^3}=1\times10^{-6}$. At $r_s=0.1$ bohr the diagonalizations give $\varepsilon_c=-0.012985$ and $-0.018106$ hartree, so $\varepsilon_2(N)$ is too negative by 1.7% and 2.1% of these values. The $N=3$ value carries the same basis tail and moves to $-0.018107$ hartree when the cutoff is raised to $|m|\le160$.

**Spin gap.** For two electrons at $R=1$ bohr, shooting on the relative equation in the variable $x=b\sinh s$ gives the triplet relative-motion energy $0.865872$ hartree and $\psi_D'(0)^2=0.024229$ bohr$^{-3}$. The singlet relative-motion energy lies lower by $0.004464$, $0.001068$ and $0.000530$ hartree at $b=10^{-5},10^{-20},10^{-40}$ bohr. The inverse gap between the last two widths grows by $20.637$ per unit of $\ln(1/b)$, and Lemma 1 predicts $1/[2\psi_D'(0)^2]=20.637$. At $b=10^{-5}$ bohr the gap is still 0.5% of the triplet energy, so for an unpolarized pair the strict limit is approached logarithmically, whereas the spinless $\varepsilon_2$ approaches its limit as $\beta^2\ell$. These numbers are for $r_s=\pi/2$ bohr. For small $R$, $\psi_D\approx\sqrt{2/L}\,\sin(x/2R)$ gives $\psi_D'(0)^2\approx1/4\pi R^3$ and $E_D\approx1/4R^2$, so the relative gap scales as $1/(R\Lambda)$ and grows with density. At $r_s=0.1$ bohr the same equation gives a gap of 33.6 hartree at $b=10^{-5}$ bohr, 47% of the triplet energy and far above $|\varepsilon_2|$, and still 8% at $b=10^{-40}$ bohr. That last gap is 5.9 hartree. The condition $\ln(1/b)\gg1/r_s$ makes the gap small only relative to the total energy; for the gap, about $1/(2\pi R^3\Lambda)$, to be small against $|\varepsilon_2|$, $\ln(1/b)$ must be large compared with $1/r_s^3$. The constant $-\pi^2/360$ therefore belongs to the spinless gas, and with both spins present it is resolved only under this stronger condition.

Numerical values quoted here were computed with a short program.
